**Ultrasoft forces compared with numerical energy derivatives**

The program evaluates the force on an atom as the sum of a local, an Ewald, an augmentation and a projector term, the last weighted by D_ij − ε_n q_ij. Here D_ij are the screened projector coefficients, ε_n the band energies, and q_ij the integrals of the augmentation functions Q_ij. The system is a self-consistent plane-wave model of two atoms with round parameters and local exchange. With frozen orbitals, the program moves each kind of centre separately and asserts that every term equals the corresponding numerical derivative; moving the projectors gives the weight D_ij without reorthonormalization and D_ij − ε_n q_ij with it. It also asserts agreement of the full force on atom A with differences of separately converged energies, and the output shows a largest deviation of 3.4×10⁻⁷ eV/Å. Further assertions cover the electron count, the independence of the Ewald energy from its splitting parameter, the invariance under a constant potential shift, and the relation between the net force and the exchange grid sum, though both are too small here for a real test of it. At the 150 eV cutoff, where the components are converged only to about 0.03 eV/Å, the output gives for atom A a force of (−3.578, −2.952, −2.103) eV/Å. Omitting the augmentation term changes it by 1.698 eV/Å. Omitting the overlap part changes it by 0.609 eV/Å with the zero of potential used here; the size of this change depends on that arbitrary choice.

## Numerical check

```python
"""Ultrasoft force on an atom at R, tested on a self-consistent plane-wave model.

Result under test (atomic units):
  F = - int n dVloc/dR - dE_Ewald/dR - int Veff sum_ij rho_ij dQ_ij/dR
      - sum_n f_n sum_ij (D_ij - e_n q_ij) d(<phi_n|beta_i><beta_j|phi_n>)/dR
n: augmented density; Veff = Vloc + Hartree + exchange; Q_ij: augmentation
functions with integrals q_ij; beta_i: projectors; e_n: band energies;
rho_ij = sum_n f_n <phi_n|beta_i><beta_j|phi_n>; D_ij = D0_ij + int Veff Q_ij.
The formula is compared with numerical derivatives of the total energy.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import erfc
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
FORCE_UNIT = HARTREE / BOHR

# Model parameters: lengths in angstrom and energies in eV, then converted
cell_A, cutoff_eV, N = 4.0, 150.0, 25
positions_A = np.array([[0.3, 0.5, 0.4], [1.7, 1.4, 1.0]])
Z = np.array([2.0, 2.0])
core_width_A = np.array([0.25, 0.30])
proj_width_A = np.array([0.40, 0.55])
aug_width_A = 0.30
strength = np.array([1.0, 0.5])   # scales D0 and Q on each atom
D0_eV = np.diag([10.0, 8.0, 12.0, 12.0, 12.0])
D0_eV[0, 1] = D0_eV[1, 0] = 2.0
q = np.diag([0.3, 0.2, 0.2, 0.2, 0.2])
q[0, 1] = q[1, 0] = 0.1
dipole = 0.1                      # s-p augmentation, zero net charge
occ, nocc = 2.0, 2

L = cell_A / BOHR
vol = L**3
pos0 = positions_A / BOHR
D0 = D0_eV / HARTREE
npts = N**3
dV = vol / npts

# Odd grid: every nonzero G has its partner -G
m = np.rint(np.fft.fftfreq(N, 1.0 / N)).astype(int)
M = np.stack(np.meshgrid(m, m, m, indexing="ij"), axis=-1).reshape(-1, 3)
G = 2 * np.pi / L * M
G2 = np.sum(G**2, axis=1)
inv_G2 = np.divide(1.0, G2, out=np.zeros_like(G2), where=G2 > 0)
pw = np.where(0.5 * G2 <= cutoff_eV / HARTREE)[0]
Gp, kinetic = G[pw], 0.5 * G2[pw]
diff = (M[pw][:, None, :] - M[pw][None, :, :]) % N
diff_index = (diff[..., 0] * N + diff[..., 1]) * N + diff[..., 2]
assert 2 * np.abs(M[pw]).max() <= N // 2


def to_G(f):
    return np.fft.fftn(f.reshape(N, N, N)).ravel() / npts


def to_r(f):
    return np.fft.ifftn(f.reshape(N, N, N)).real.ravel() * npts


def s_projector(width):
    return ((4 * np.pi * width**2)**0.75
            * np.exp(-G2[pw] * width**2 / 2) / np.sqrt(vol))


# Fourier form factors for atoms at the origin
b1, b2 = proj_width_A / BOHR
beta0 = np.zeros((len(pw), 5), complex)
beta0[:, 0], beta0[:, 1] = s_projector(b1), s_projector(b2)
beta0[:, 2:] = -1j * np.sqrt(2) * b1 * Gp * s_projector(b1)[:, None]
aw = aug_width_A / BOHR
gauss = np.exp(-G2 * aw**2 / 2)
Qhat = q[:, :, None] * gauss + 0j
for axis in range(3):
    Qhat[0, 2 + axis] = -1j * dipole * aw * G[:, axis] * gauss
    Qhat[2 + axis, 0] = Qhat[0, 2 + axis]
vion = []
for charge, width in zip(Z, core_width_A / BOHR):
    form = -4 * np.pi * charge * np.exp(-G2 * width**2 / 2) * inv_G2
    form[0] = 2 * np.pi * charge * width**2
    vion.append(form)
vion = np.array(vion).T


def phases(pos):
    return np.exp(-1j * G @ pos.T)


def projectors(pos):
    ph = np.exp(-1j * Gp @ pos.T)
    return [beta0 * ph[:, I, None] for I in range(2)]


def local_G(pos):
    return np.sum(vion * phases(pos), axis=1) / vol


def density(c, pos_beta, pos_aug):
    smooth = np.zeros(npts)
    for n in range(nocc):
        field = np.zeros(npts, complex)
        field[pw] = c[:, n]
        psi = np.fft.ifftn(field.reshape(N, N, N)).ravel() * npts
        smooth += occ * np.abs(psi)**2 / vol
    nG = to_G(smooth)
    ph, rhos = phases(pos_aug), []
    for I, beta in enumerate(projectors(pos_beta)):
        p = beta.conj().T @ c
        rho = occ * (p.conj() @ p.T).real
        nG += strength[I] * ph[:, I] * np.tensordot(rho, Qhat, 2) / vol
        rhos.append(rho)
    return nG, rhos


def exchange(n):
    n = np.maximum(n, 0.0)
    energy = -0.75 * (3 / np.pi)**(1 / 3) * np.sum(n**(4 / 3)) * dV
    return energy, -(3 * n / np.pi)**(1 / 3)


def effective_G(nG, pos):
    return (local_G(pos) + 4 * np.pi * nG * inv_G2
            + to_G(exchange(to_r(nG))[1]))


def screened_D(vG, pos):
    ph = phases(pos)
    return [strength[I] * (D0 + (Qhat @ (vG.conj() * ph[:, I])).real)
            for I in range(2)]


images = L * np.stack(np.meshgrid(*[np.arange(-2, 3)] * 3,
                                  indexing="ij"), axis=-1).reshape(-1, 3)


def ewald(pos, kappa=0.5):
    ph = phases(pos)
    sf = ph @ Z
    kern = 2 * np.pi / vol * np.exp(-G2 / (4 * kappa**2)) * inv_G2
    energy = (np.sum(kern * np.abs(sf)**2)
              - kappa / np.sqrt(np.pi) * np.sum(Z**2)
              - np.pi * Z.sum()**2 / (2 * vol * kappa**2))
    force = np.zeros((2, 3))
    for I in range(2):
        force[I] = -2 * Z[I] * ((kern * sf.conj() * ph[:, I])
                                @ (-1j * G)).real
        for J in range(2):
            d = pos[I] - pos[J] + images
            r = np.linalg.norm(d, axis=1)
            d, r = d[r > 1e-9], r[r > 1e-9]
            zz = Z[I] * Z[J]
            energy += 0.5 * zz * np.sum(erfc(kappa * r) / r)
            radial = (erfc(kappa * r) / r**3 + 2 * kappa / np.sqrt(np.pi)
                      * np.exp(-(kappa * r)**2) / r**2)
            force[I] += zz * radial @ d
    return energy, force


def energy(c, loc, aug, beta, ion, restore=False):
    """Energy with separately movable centres; restore = reorthonormalize."""
    if restore:
        overlap = c.conj().T @ c
        for I, b in enumerate(projectors(beta)):
            p = b.conj().T @ c
            overlap = overlap + strength[I] * p.conj().T @ q @ p
        w, u = np.linalg.eigh(overlap)
        c = c @ (u / np.sqrt(w)) @ u.conj().T
    nG, rhos = density(c, beta, aug)
    total = occ * np.sum(kinetic[:, None] * np.abs(c)**2)
    total += sum(strength[I] * np.sum(D0 * rhos[I]) for I in range(2))
    total += vol * np.vdot(nG, local_G(loc)).real
    total += 2 * np.pi * vol * np.sum(np.abs(nG)**2 * inv_G2)
    return total + exchange(to_r(nG))[0] + ewald(ion)[0]


def scf(pos, n):
    """Self-consistent solution with Anderson density mixing."""
    old_n, old_r, alpha = [], [], 0.5
    betas = projectors(pos)
    S = np.eye(len(pw), dtype=complex)
    for I, b in enumerate(betas):
        S += strength[I] * b @ q @ b.conj().T
    for iteration in range(1, 121):
        vG = effective_G(to_G(n), pos)
        H = vG[diff_index] + np.diag(kinetic)
        for b, D in zip(betas, screened_D(vG, pos)):
            H = H + b @ D @ b.conj().T
        eps, c = eigh(H, S, subset_by_index=[0, nocc])
        c = c[:, :nocc]
        res = to_r(density(c, pos, pos)[0]) - n
        if np.max(np.abs(res)) < 1e-9:
            return energy(c, pos, pos, pos, pos), eps, c, n, iteration
        new = n + alpha * res
        if old_n:
            dR = np.array([res - x for x in old_r[-6:]]).T
            dN = np.array([n - x for x in old_n[-6:]]).T
            coef = np.linalg.lstsq(dR, res, rcond=None)[0]
            new = new - (dN + alpha * dR) @ coef
        old_n.append(n)
        old_r.append(res)
        n = new
    raise RuntimeError("self-consistency not reached")


def force_terms(c, eps, pos, shift=0.0):
    """Analytic terms: local, augmentation, D-weighted, overlap."""
    nG, rhos = density(c, pos, pos)
    vG = effective_G(nG, pos)
    vG[0] += shift
    Ds, ph, betas = screened_D(vG, pos), phases(pos), projectors(pos)
    out = np.zeros((4, 2, 3))
    for I in range(2):
        aug = strength[I] * np.tensordot(rhos[I], Qhat, 2)
        p = betas[I].conj().T @ c
        for a in range(3):
            dph = -1j * G[:, a] * ph[:, I]
            out[0, I, a] = -np.vdot(nG, vion[:, I] * dph).real
            out[1, I, a] = -np.vdot(vG, aug * dph).real
            dp = (-1j * Gp[:, a, None] * betas[I]).conj().T @ c
            out[2, I, a] = -2 * occ * np.sum(dp.conj() * (Ds[I] @ p)).real
            out[3, I, a] = 2 * occ * strength[I] * np.sum(
                dp.conj() * (q @ p) * (eps[:nocc] + shift)).real
    return out, Ds, nG


def numerical_force(function):
    """Minus the five-point derivative for both atoms and all axes."""
    h, out = 0.002 / BOHR, np.zeros((2, 3))
    for I in range(2):
        for a in range(3):
            for k, weight in ((1, 8), (-1, -8), (2, -1), (-2, 1)):
                pos = pos0.copy()
                pos[I, a] += k * h
                out[I, a] -= weight * function(pos) / (12 * h)
    return out


# Reference solution and analytic force
guess = to_r((phases(pos0) @ Z) * np.exp(-G2 * (0.5 / BOHR)**2 / 2) / vol)
E0, eps, c, n0, iterations = scf(pos0, guess)
gap = (eps[nocc] - eps[nocc - 1]) * HARTREE
assert gap > 0.5
terms, Ds, nG = force_terms(c, eps, pos0)
F_loc, F_aug, F_D, F_S = terms
F_ion = ewald(pos0)[1]
F_total = F_loc + F_aug + F_D + F_S + F_ion

# The augmented density must hold all electrons
electrons = np.sum(to_r(nG)) * dV
smooth_electrons = occ * np.sum(np.abs(c)**2)
assert abs(electrons - Z.sum()) < 1e-8

# The ionic energy must not depend on the splitting parameter
ewald_change = abs(ewald(pos0, 0.5)[0] - ewald(pos0, 0.7)[0]) * HARTREE
assert ewald_change < 1e-8

# Frozen orbitals: move one kind of centre at a time
R = pos0
checks = [
    ("local", F_loc, lambda x: energy(c, x, R, R, R)),
    ("augmentation", F_aug, lambda x: energy(c, R, x, R, R)),
    ("projector, weight D", F_D, lambda x: energy(c, R, R, x, R)),
    ("projector, weight D-eq", F_D + F_S,
     lambda x: energy(c, R, R, x, R, True)),
    ("Ewald", F_ion, lambda x: energy(c, R, R, R, x)),
    ("all, orthonormality kept", F_total,
     lambda x: energy(c, x, x, x, x, True)),
]
errors = []
for name, formula, function in checks:
    error = np.max(np.abs(numerical_force(function) - formula)) * FORCE_UNIT
    assert error < 1e-5, (name, error)
    errors.append((name, error))

# Fully relaxed orbitals: independent energies on both sides of atom A
step_A = 0.0005
F_scf = np.zeros(3)
for a in range(3):
    pair = []
    for sign in (1, -1):
        pos = pos0.copy()
        pos[0, a] += sign * step_A / BOHR
        pair.append(scf(pos, n0)[0])
    F_scf[a] = -(pair[0] - pair[1]) / (2 * step_A / BOHR)
scf_error = np.max(np.abs(F_scf - F_total[0])) * FORCE_UNIT
assert scf_error < 2e-4, scf_error

# A constant added to the potential must not change the force
shift_eV = 5.0
shifted = force_terms(c, eps, pos0, shift_eV / HARTREE)[0]
shift_error = np.max(np.abs(shifted.sum(0) - terms.sum(0))) * FORCE_UNIT
D_change = np.linalg.norm(shifted[2, 0] - F_D[0]) * FORCE_UNIT
assert shift_error < 1e-8
assert D_change > 1e-3

# At exact self-consistency the net force equals the exchange grid sum
vx = exchange(to_r(nG))[1]
grid_force = np.array([np.sum(vx * to_r(1j * G[:, a] * nG)) * dV
                       for a in range(3)])
net = F_total.sum(axis=0)
net_error = np.max(np.abs(net - grid_force)) * FORCE_UNIT
assert net_error < 1e-5

missing_S = np.linalg.norm(F_S[0]) * FORCE_UNIT
missing_aug = np.linalg.norm(F_aug[0]) * FORCE_UNIT
assert missing_S > 1e-3 and missing_aug > 1e-3


def show(label, vector, unit="eV/A"):
    print(f"{label}: " + " ".join(f"{x:.5f}" for x in vector) + f" {unit}")


print(f"cell edge: {cell_A:.2f} A; cutoff: {cutoff_eV:.0f} eV")
print(f"plane waves: {len(pw)}; grid points per edge: {N}")
show("position A", positions_A[0], "A")
show("position B", positions_A[1], "A")
distance = np.linalg.norm(positions_A[1] - positions_A[0])
print(f"distance A-B: {distance:.4f} A")
print(f"ionic charges A, B: {Z[0]:.0f}, {Z[1]:.0f} e")
show("local core widths A, B", core_width_A, "A")
show("projector widths (s1 and p), s2", proj_width_A, "A")
print(f"augmentation width: {aug_width_A:.2f} A")
print(f"strength factors A, B: {strength[0]:.1f}, {strength[1]:.1f}")
show("bare D0 s1s1, s2s2, s1s2, pp",
     [D0_eV[0, 0], D0_eV[1, 1], D0_eV[0, 1], D0_eV[2, 2]], "eV")
show("charges q s1s1, s2s2, s1s2, pp",
     [q[0, 0], q[1, 1], q[0, 1], q[2, 2]], "(no unit)")
print(f"s1-p dipole coefficient: {dipole:.2f} (no unit)")
print(f"SCF iterations: {iterations}")
print(f"total energy: {E0 * HARTREE:.6f} eV")
show("band energies 1, 2, 3", eps * HARTREE, "eV")
print(f"gap: {gap:.4f} eV")
print(f"electrons, plane-wave part: {smooth_electrons:.6f}")
print(f"electrons, augmented density: {electrons:.6f}")
print(f"lowest density on grid: {to_r(nG).min() / BOHR**3:.3e} A^-3")
DA = Ds[0] * HARTREE
show("screened D on A s1s1, s2s2, s1s2",
     [DA[0, 0], DA[1, 1], DA[0, 1]], "eV")
show("D-eq on A, s1s1, bands 1, 2",
     DA[0, 0] - eps[:nocc] * HARTREE * q[0, 0], "eV")
show("A local force", F_loc[0] * FORCE_UNIT)
show("A Ewald force", F_ion[0] * FORCE_UNIT)
show("A augmentation force", F_aug[0] * FORCE_UNIT)
show("A projector force, D part", F_D[0] * FORCE_UNIT)
show("A projector force, overlap part", F_S[0] * FORCE_UNIT)
show("A projector force, D-eq", (F_D + F_S)[0] * FORCE_UNIT)
show("A total force", F_total[0] * FORCE_UNIT)
show("A total force", F_total[0], "hartree/bohr")
show("A force from SCF energies", F_scf * FORCE_UNIT)
print(f"SCF displacement: {step_A:.4f} A")
print(f"largest SCF force difference: {scf_error:.2e} eV/A")
show("B total force", F_total[1] * FORCE_UNIT)
for name, error in errors:
    print(f"frozen test, {name}: {error:.2e} eV/A")
print(f"error on A without overlap part, unshifted potential: {missing_S:.5f} eV/A")
print(f"error on A without augmentation: {missing_aug:.5f} eV/A")
print(f"potential shift: {shift_eV:.1f} eV")
print(f"force change after shift: {shift_error:.2e} eV/A")
print(f"D-part change on A after shift: {D_change:.5f} eV/A")
print(f"Ewald energy change with splitting: {ewald_change:.2e} eV")
print("net force: " + " ".join(f"{x:.3e}" for x in net * FORCE_UNIT)
      + " eV/A")
print(f"net force minus exchange grid term: {net_error:.2e} eV/A")
print("done: every assertion held")
```

It prints:

```
cell edge: 4.00 A; cutoff: 150 eV
plane waves: 251; grid points per edge: 25
position A: 0.30000 0.50000 0.40000 A
position B: 1.70000 1.40000 1.00000 A
distance A-B: 1.7692 A
ionic charges A, B: 2, 2 e
local core widths A, B: 0.25000 0.30000 A
projector widths (s1 and p), s2: 0.40000 0.55000 A
augmentation width: 0.30 A
strength factors A, B: 1.0, 0.5
bare D0 s1s1, s2s2, s1s2, pp: 10.00000 8.00000 2.00000 12.00000 eV
charges q s1s1, s2s2, s1s2, pp: 0.30000 0.20000 0.10000 0.20000 (no unit)
s1-p dipole coefficient: 0.10 (no unit)
SCF iterations: 13
total energy: -71.712184 eV
band energies 1, 2, 3: -5.38494 -0.73456 2.67842 eV
gap: 3.4130 eV
electrons, plane-wave part: 3.015288
electrons, augmented density: 4.000000
lowest density on grid: 3.273e-03 A^-3
screened D on A s1s1, s2s2, s1s2: 1.30607 2.20404 -0.89798 eV
D-eq on A, s1s1, bands 1, 2: 2.92155 1.52643 eV
A local force: 5.52229 4.39366 3.07446 eV/A
A Ewald force: -9.19641 -7.54732 -5.35160 eV/A
A augmentation force: 1.19025 0.98497 0.70403 eV/A
A projector force, D part: -0.64952 -0.44145 -0.29408 eV/A
A projector force, overlap part: -0.44449 -0.34215 -0.23617 eV/A
A projector force, D-eq: -1.09401 -0.78361 -0.53026 eV/A
A total force: -3.57789 -2.95230 -2.10338 eV/A
A total force: -0.06958 -0.05741 -0.04090 hartree/bohr
A force from SCF energies: -3.57789 -2.95230 -2.10338 eV/A
SCF displacement: 0.0005 A
largest SCF force difference: 3.39e-07 eV/A
B total force: 3.57789 2.95230 2.10338 eV/A
frozen test, local: 1.02e-10 eV/A
frozen test, augmentation: 2.24e-11 eV/A
frozen test, projector, weight D: 9.48e-11 eV/A
frozen test, projector, weight D-eq: 6.69e-11 eV/A
frozen test, Ewald: 4.57e-11 eV/A
frozen test, all, orthonormality kept: 1.11e-10 eV/A
error on A without overlap part, unshifted potential: 0.60862 eV/A
error on A without augmentation: 1.69779 eV/A
potential shift: 5.0 eV
force change after shift: 7.14e-16 eV/A
D-part change on A after shift: 0.25435 eV/A
Ewald energy change with splitting: 0.00e+00 eV
net force: -4.299e-09 3.152e-09 8.836e-10 eV/A
net force minus exchange grid term: 3.68e-09 eV/A
done: every assertion held
```
